# Donor radius and Mott density in GaAs: the missing mass: verification in Python

```python
# Result under test: a hydrogenic donor in GaAs has radius a = (eps/m)*a0, and
# the adopted Mott criterion n_c**(1/3)*a = 0.26 gives n_c near 1.7e16 cm^-3.
# m: band mass / electron mass; eps: static relative permittivity; a0: bohr.
# Ry: donor binding energy. "Effective units" mean a = 1 and 2*Ry = 1.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import gamma

mass, eps, mott = 0.067, 12.9, 0.26
gap_eV, lattice_nm, eps_cold = 1.5, 0.565, 12.5   # rough typical values
a0_nm = sc.physical_constants["Bohr radius"][0] * 1e9
hartree_meV = sc.physical_constants["Hartree energy in eV"][0] * 1e3
a_bohr = eps / mass
a_nm = a_bohr * a0_nm
ry = hartree_meV * mass / (2 * eps**2)
n_c = (mott / (a_nm * 1e-7))**3                 # cm^-3


def donor(m, e, points, r_max=250.0):
    """Lowest s state from the radial equation in nm and meV."""
    h = r_max / (points + 1)
    r = h * np.arange(1, points + 1)
    kinetic = sc.hbar**2 / (2 * m * sc.m_e) / sc.e * 1e21
    coulomb = sc.e / (4 * np.pi * sc.epsilon_0 * e) * 1e12
    v = -coulomb / r
    energy, vec = eigh_tridiagonal(2 * kinetic / h**2 + v,
                                   np.full(points - 1, -kinetic / h**2),
                                   select="i", select_range=(0, 0))
    u2 = vec[:, 0]**2 / h
    mean_r = h * np.sum(u2 * r)
    t2 = u2 * (energy[0] - v)**2
    # trapezoid rule: the integrand is finite but nonzero at the origin
    mean_t2 = h * (np.sum(t2) + 0.5 * (2 * t2[0] - t2[1]))
    return energy[0], r[np.argmax(u2)], mean_r, mean_t2, h


coarse = donor(mass, eps, 2499)
fine = donor(mass, eps, 4999)
e_num, peak_nm, mean_r_nm, t2_num, step_nm = fine
assert abs(e_num / -ry - 1) < 1e-4
assert abs(peak_nm - a_nm) <= step_nm
assert abs(mean_r_nm / (1.5 * a_nm) - 1) < 1e-4
assert abs(t2_num / (5 * ry**2) - 1) < 3e-3
n_num = (mott / (mean_r_nm / 1.5 * 1e-7))**3
assert abs(n_num / n_c - 1) < 1e-3
assert abs(n_c / 1.7e16 - 1) < 0.05

# Density scaling (m/eps)^3, with the radius taken from new diagonalizations
heavy = donor(1.01 * mass, eps, 4999)
cold = donor(mass, eps_cold, 4999)
ratio_heavy = (mean_r_nm / heavy[2])**3
ratio_cold = (mean_r_nm / cold[2])**3
assert abs(ratio_heavy - 1.01**3) < 1e-4
assert abs(ratio_cold - (eps / eps_cold)**3) < 1e-4

# Donor distances in units of a; random positions have a Poisson distribution
n_eff = mott**3
spacing = 1 / mott
nearest = gamma(4 / 3) * (4 * np.pi * n_eff / 3)**(-1 / 3)
nearest_num = quad(lambda r: np.exp(-4 * np.pi * n_eff * r**3 / 3), 0, 20)[0]
assert abs(nearest_num / nearest - 1) < 1e-6

# Thomas-Fermi screening from an explicit count of plane waves in a box
k_fermi = (3 * np.pi**2 * n_eff)**(1 / 3)
radius = 40.5
j2 = np.arange(-47, 48)**2
lattice_k2 = j2[:, None, None] + j2[None, :, None] + j2[None, None, :]
box = 2 * np.pi * radius / k_fermi


def counted_density(energy_ratio):
    return 2 * np.count_nonzero(lattice_k2 <= radius**2 * energy_ratio) / box**3


mu = k_fermi**2 / 2
slope = (counted_density(1.1) - counted_density(0.9)) / (0.2 * mu)
ktf2 = 4 * (3 * n_eff / np.pi)**(1 / 3)
assert abs(counted_density(1.0) / n_eff - 1) < 0.005
# finite box: surface fluctuations of the state count remain below 1 percent
assert abs(4 * np.pi * slope / ktf2 - 1) < 0.01


def outer_slope(kappa):
    """Slope at large r of the zero-energy s wave in a Yukawa potential."""
    r0 = 1e-6
    sol = solve_ivp(lambda r, y: [y[1], -2 * np.exp(-kappa * r) / r * y[0]],
                    (r0, 35), [r0 - r0**2, 1 - 2 * r0], rtol=1e-9, atol=1e-12)
    return sol.y[1, -1]


def yukawa_energy(kappa):
    h, points = 0.02, 4000
    r = h * np.arange(1, points + 1)
    return eigh_tridiagonal(1 / h**2 - np.exp(-kappa * r) / r,
                            np.full(points - 1, -0.5 / h**2), select="i",
                            select_range=(0, 0), eigvals_only=True)[0]


kappa_c = brentq(outer_slope, 1.0, 1.5, xtol=1e-8)
assert yukawa_energy(0.9 * kappa_c) < 0 < yukawa_energy(1.1 * kappa_c)


def screening_constant(x):
    return x**2 * (np.pi / 3)**(1 / 3) / 4


const_simple, const_yukawa = screening_constant(1), screening_constant(kappa_c)
for x, const in ((1, const_simple), (kappa_c, const_yukawa)):
    root = brentq(lambda n: 4 * (3 * n / np.pi)**(1 / 3) - x**2, 1e-6, 1)
    assert abs(root**(1 / 3) / const - 1) < 1e-6

# Ionized fraction for isolated donors with only the neutral ground state, no
# D- state and no acceptors: mass-action formula against charge neutrality
# with Fermi statistics
donors = 1e15                                  # cm^-3


def ionization(temp):
    kt = sc.k * temp
    kt_meV = kt / sc.e * 1e3
    nc_band = 2 * (mass * sc.m_e * kt / (2 * np.pi * sc.hbar**2))**1.5 * 1e-6
    q = nc_band / 2 * np.exp(-ry / kt_meV)
    fraction = 2 * q / (q + np.sqrt(q**2 + 4 * q * donors)) 
    dos = (2 * mass * sc.m_e / sc.hbar**2)**1.5 / (2 * np.pi**2)

    def electrons(eta):
        integral = quad(lambda t: 2 * t**2 / (np.exp(t**2 - eta) + 1),
                        0, 12, epsabs=0, epsrel=1e-9)[0]
        return dos * kt**1.5 * integral * 1e-6

    def charge(eta):
        return electrons(eta) - donors / (1 + 2 * np.exp(eta + ry / kt_meV))

    eta = brentq(charge, -40, 5, xtol=1e-10)
    # the formula uses Boltzmann statistics for the band electrons
    assert abs(electrons(eta) / donors / fraction - 1) < 0.01
    return kt_meV, nc_band, fraction


low_t, room_t = ionization(4.2), ionization(300.0)
alpha = (1 - mass)**2 / (gap_eV * 1e3)          # 1/meV
nonpar = 5 * alpha * ry**2
cells = 4 * np.pi * a_nm**3 / 3 / (lattice_nm**3 / 4)

print(f"Band mass (electron masses): {mass:.3f}")
print(f"Relative permittivity: {eps:.1f}")
print(f"Mott constant: {mott:.2f}")
print(f"Bohr radius: {a0_nm:.7f} nm")
print(f"Donor radius: {a_bohr:.2f} bohr")
print(f"Donor radius: {a_nm:.3f} nm")
print(f"Donor binding energy: {ry:.3f} meV")
print(f"Critical density: {n_c:.3e} cm^-3")
print(f"Numerical binding energy: {-e_num:.4f} meV")
print(f"Numerical peak radius: {peak_nm:.2f} nm, mesh {step_nm:.3f} nm")
print(f"Numerical mean radius: {mean_r_nm:.3f} nm")
print(f"Energy shift on halving mesh: {fine[0] - coarse[0]:.2e} meV")
print(f"Mean-radius shift on halving mesh: {fine[2] - coarse[2]:.2e} nm")
print(f"Density from numerical radius: {n_num:.3e} cm^-3")
print(f"Cubic donor spacing: {spacing:.3f} a = {spacing * a_nm:.2f} nm")
print(f"Random nearest distance: {nearest:.3f} a = {nearest * a_nm:.2f} nm")
print(f"Density rise for 1 percent more mass: {100*(ratio_heavy-1):.2f} percent")
print(f"Rough low-temperature permittivity: {eps_cold:.1f}")
print(f"Density with that permittivity: {n_c * ratio_cold:.3e} cm^-3")
print(f"Thomas-Fermi k*a at critical density: {np.sqrt(ktf2):.3f}")
print(f"Yukawa binding threshold k*a: {kappa_c:.4f}")
print(f"Constant if k*a = 1: {const_simple:.4f}")
print(f"Density if k*a = 1: {n_c * (const_simple/mott)**3:.3e} cm^-3")
print(f"Constant from Yukawa threshold: {const_yukawa:.4f}")
print(f"Density from Yukawa: {n_c * (const_yukawa/mott)**3:.3e} cm^-3")
print(f"Rough lattice constant: {lattice_nm:.3f} nm")
print(f"Primitive cells within donor radius: {cells:.2e}")
print(f"Rough band gap: {gap_eV:.1f} eV")
print(f"Nonparabolicity alpha: {alpha * 1e3:.3f} 1/eV")
print(f"Nonparabolic lowering of kinetic energy alone: {nonpar:.3f} meV")
print(f"Same relative to binding: {100 * nonpar / ry:.2f} percent")
print(f"Donor density for ionization example: {donors:.1e} cm^-3")
for temp, data in ((4.2, low_t), (300.0, room_t)):
    print(f"Thermal energy at {temp:.1f} K: {data[0]:.3f} meV")
    print(f"Band effective density at {temp:.1f} K: {data[1]:.3e} cm^-3")
    print(f"Ionized fraction at {temp:.1f} K: {data[2]:.3e}")
print("OK")
```

Output:

```
Band mass (electron masses): 0.067
Relative permittivity: 12.9
Mott constant: 0.26
Bohr radius: 0.0529177 nm
Donor radius: 192.54 bohr
Donor radius: 10.189 nm
Donor binding energy: 5.478 meV
Critical density: 1.662e+16 cm^-3
Numerical binding energy: 5.4779 meV
Numerical peak radius: 10.20 nm, mesh 0.050 nm
Numerical mean radius: 15.283 nm
Energy shift on halving mesh: -9.89e-05 meV
Mean-radius shift on halving mesh: -1.84e-04 nm
Density from numerical radius: 1.662e+16 cm^-3
Cubic donor spacing: 3.846 a = 39.19 nm
Random nearest distance: 2.131 a = 21.71 nm
Density rise for 1 percent more mass: 3.03 percent
Rough low-temperature permittivity: 12.5
Density with that permittivity: 1.826e+16 cm^-3
Thomas-Fermi k*a at critical density: 1.012
Yukawa binding threshold k*a: 1.1906
Constant if k*a = 1: 0.2539
Density if k*a = 1: 1.547e+16 cm^-3
Constant from Yukawa threshold: 0.3599
Density from Yukawa: 4.407e+16 cm^-3
Rough lattice constant: 0.565 nm
Primitive cells within donor radius: 9.83e+04
Rough band gap: 1.5 eV
Nonparabolicity alpha: 0.580 1/eV
Nonparabolic lowering of kinetic energy alone: 0.087 meV
Same relative to binding: 1.59 percent
Donor density for ionization example: 1.0e+15 cm^-3
Thermal energy at 4.2 K: 0.362 meV
Band effective density at 4.2 K: 7.209e+14 cm^-3
Ionized fraction at 4.2 K: 3.103e-04
Thermal energy at 300.0 K: 25.852 meV
Band effective density at 300.0 K: 4.352e+17 cm^-3
Ionized fraction at 300.0 K: 9.944e-01
OK
```
